The Wannier-Stark ladder of a one-band tight-binding chain

**Definitions and conventions**

A chain has one orbital |n⟩ on each site n = 0, ±1, ±2, …, with orthonormal orbitals and site spacing d. An electron of charge −e moves on it. A uniform field F > 0 points along +x, so the potential energy is +eFx, which rises by

f = eFd > 0

from one site to the next. The field is assumed to have no matrix elements between different sites. With site energy ε₀ at n = 0 and nearest-neighbour hopping −t, t > 0, the Hamiltonian acts on the amplitudes ψ_n as

(Hψ)_n = (ε₀ + f n)ψ_n − t(ψ_{n+1} + ψ_{n−1}).  (1)

The states are square-summable sequences. Since f n is unbounded, H is defined on the domain D of sequences with Σ n²|ψ_n|² < ∞. There, multiplication by n is self-adjoint. The hopping term is bounded and symmetric, so H is self-adjoint on D as well.

The ratio that fixes the shape of the states is

z = 2t/f.

The Bessel function of integer order q is taken in its integral form; all k-integrals run over one period, from −π to π:

J_q(z) = (1/2π) ∫ e^{i(qk − z sin k)} dk.  (2)

Energies are given in meV and lengths in nm, the natural scale of a semiconductor superlattice.

**Theorem.** For every f > 0 the spectrum of H on the infinite chain is the set

E_m = ε₀ + m f, m = 0, ±1, ±2, …  (3)

Each level is simple, with normalized eigenstate

ψ_m(n) = J_{n−m}(z),  (4)

and these eigenstates form a complete orthonormal set.

Part of the ladder can be seen from symmetry. Let S shift a state by one site, (Sψ)_n = ψ_{n−1}. Equation (1) gives HS = S(H + f), so a state of energy E becomes one of energy E + f. This repeats any level that exists at spacing f. It does not show that a level exists, nor that there is only one ladder. The proof below supplies both.

**Lemma 1 (Bloch representation).** Define

ψ(k) = Σ_n e^{−ikn} ψ_n, ψ_n = (1/2π) ∫ e^{ikn} ψ(k) dk.

Then H becomes

H = ε₀ − 2t cos k + i f d/dk  (5)

on 2π-periodic functions with square-integrable derivative.

Proof. The map preserves the norm, Σ|ψ_n|² = (1/2π)∫|ψ(k)|²dk, because the functions e^{−ikn} are a complete orthonormal set for this inner product. Relabelling the sums gives

Σ_n e^{−ikn} ψ_{n+1} = e^{ik} ψ(k), Σ_n e^{−ikn} ψ_{n−1} = e^{−ik} ψ(k).

Their sum is 2 cos k ψ(k), which yields the band term. For the position term, integrate by parts:

(1/2π) ∫ e^{ikn} i ψ′(k) dk = (i/2π)[e^{ikn}ψ(k)] + (n/2π) ∫ e^{ikn} ψ(k) dk = nψ_n.

The bracket is the difference between the two ends of the period and vanishes by periodicity. Thus n corresponds to i d/dk, and Σn²|ψ_n|² < ∞ is the same condition as a periodic ψ(k) with square-integrable derivative. ∎

**Lemma 2 (removal of the band).** Write ψ(k) = w(k)φ(k) with w(k) = e^{−iz sin k}. Then H acts on φ as

H′ = ε₀ + i f d/dk.  (6)

Proof. Since w′ = −iz cos k w,

i f (wφ)′ = f z cos k wφ + w i f φ′ = 2t cos k wφ + w i f φ′,

where fz = 2t was used. The first term cancels the band term −2t cos k wφ in (5), and dividing by w leaves (6). Because |w| = 1, the transformation is unitary. Because w is smooth and 2π-periodic, it takes the domain onto itself, so no boundary condition is altered. ∎

**Proof of the theorem**

The functions φ_m(k) = e^{−imk} are periodic, and

H′φ_m = [ε₀ + i f(−im)]φ_m = (ε₀ + m f)φ_m.

They are a complete orthonormal set, so H′ is diagonal in them with the entries (3). Suppose E is none of these entries. Its distance δ from the nearest one is positive, since the entries have spacing f. The inverse of H′ − E then exists and has norm 1/δ, so E is not in the spectrum. This excludes a continuous part as well as further levels.

If H′φ = Eφ and φ = Σc_mφ_m, then (E_m − E)c_m = 0 for every m. At most one coefficient can be nonzero, because the E_m are all different. Each level is therefore simple.

Undoing the two transformations gives

ψ_m(k) = e^{−imk − iz sin k},  (7)

ψ_m(n) = (1/2π) ∫ e^{i[(n−m)k − z sin k]} dk = J_{n−m}(z).

Unitarity carries orthonormality and completeness over to the site representation. ∎

The quantization comes from periodicity in k. For any E, equation (6) has the local solution φ = e^{−i(E−ε₀)k/f}. Over one period it gains the factor e^{−2πi(E−ε₀)/f}, which equals 1 only if E − ε₀ is an integer multiple of f.

**Lemma 3 (the Bessel amplitudes).** For integer q,

J_{−q}(z) = (−1)^q J_q(z),  (8)

J_{q+1}(z) + J_{q−1}(z) = (2q/z) J_q(z),  (9)

and for q ≥ 0,

J_q(z) = Σ_{s≥0} (−1)^s (z/2)^{q+2s} / [s!(q+s)!],  (10)

|J_q(z)| ≤ [(z/2)^q/q!] exp{z²/[4(q+1)]}.  (11)

Proof. In the integral for J_{−q}, replace k by π − k. The sine is unchanged, while e^{−iqk} becomes (−1)^q e^{iqk}; this is (8).

The integral of the derivative of a periodic function vanishes, so

0 = (1/2π) ∫ (d/dk) e^{i(qk − z sin k)} dk = i(1/2π) ∫ (q − z cos k) e^{i(qk − z sin k)} dk.

Writing cos k = (e^{ik} + e^{−ik})/2 gives qJ_q − (z/2)(J_{q+1} + J_{q−1}) = 0, which is (9).

For the series set u = e^{−ik}. Then u − 1/u = −2i sin k, and

e^{−iz sin k} = e^{zu/2} e^{−z/(2u)} = Σ_{r,s≥0} (−1)^s (z/2)^{r+s} u^{r−s}/(r!s!).

The integral with e^{iqk} selects r − s = q, which is (10). Finally, (q+s)! ≥ q!(q+1)^s. Taking absolute values in (10) leaves the factor Σ_s [z²/(4(q+1))]^s/s!, the exponential in (11). ∎

Equation (9) allows a direct check of the theorem in the site representation. With q = n − m, the right side of (1) is

(ε₀ + f n)J_q − t(2q/z)J_q = [ε₀ + f n − f(n − m)]J_q = (ε₀ + m f)J_q,

because 2t/z = f.

**Proposition 1 (position and size).** State m is centred on site m, and its position variance is z²/2 in units of d². Its rms width is

Δx = zd/√2 = √2 t/(eF).  (12)

Proof. Differentiating (7) gives iψ_m′ = (m + z cos k)ψ_m. Since |ψ_m(k)| = 1,

⟨n⟩ = (1/2π) ∫ (m + z cos k) dk = m,

⟨(n−m)²⟩ = (1/2π) ∫ z² cos² k dk = z²/2. ∎

The spacing d drops out of Δx when t and F are given. Δx counts only the spread over site labels. In a real structure the extent of the orbital on each site, a few nm in a superlattice, adds to it roughly in quadrature and matters once z is of order 1 or smaller. The relation n − m = z cos k also has a classical reading. An electron of total energy E_m has band energy −2t cos k at site n if f(n − m) = 2t cos k. Its classical path is confined to |n − m| ≤ z, a length 2zd = 4t/(eF), the bandwidth divided by the force. Beyond that range the amplitudes ultimately fall faster than any exponential, by (11).

When f ≫ t, z is small and (10) gives J₀² ≈ 1 − z²/2 and J₁² ≈ z²/4: the electron sits almost entirely on one site. When f → 0 at fixed t, the states spread without limit and the level spacing vanishes. The spectrum as a set does not then approach the zero-field band from ε₀ − 2t to ε₀ + 2t, for the ladder is unbounded at every f > 0. What does approach the zero-field result is the motion over any fixed time, as shown next.

**Proposition 2 (time evolution).** Let τ be time and θ = fτ/ħ. An initial state ψ₀(k) becomes

ψ(k,τ) = e^{−iε₀τ/ħ} e^{iz[sin(k+θ) − sin k]} ψ₀(k+θ).  (13)

Proof. By (6), iħ∂φ/∂τ = ε₀φ + i f ∂φ/∂k. This is solved by φ(k,τ) = e^{−iε₀τ/ħ}φ₀(k+θ), since ∂/∂τ of φ₀(k+θ) brings down f/ħ. Inserting φ₀(k) = e^{iz sin k}ψ₀(k) and multiplying by w(k) gives (13). ∎

At θ = 2π, which is τ = h/f, both the exponent and the argument of ψ₀ return to their initial values. Every state recurs up to a common phase. This is the Bloch oscillation.

At fixed τ and f → 0, θ → 0 and z[sin(k+θ) − sin k] → zθ cos k = (2tτ/ħ) cos k. Equation (13) then becomes the evolution e^{−i(ε₀ − 2t cos k)τ/ħ}ψ₀(k) of the field-free band. The discrete ladder is thus resolved only by processes that last long enough compared with h/f.

**Remark 1 (other band shapes).** Let the band be any smooth periodic ε(k) with average ε̄. Replace w by

w(k) = exp{(i/f) ∫₀^k [ε(k′) − ε̄] dk′}.

It is periodic because the integral over a full period vanishes. Since i f w′ = −(ε − ε̄)w, the band is again removed, leaving ε̄ + i f d/dk. The levels are ε̄ + m f. Equal spacing therefore does not depend on nearest-neighbour hopping, but the Bessel form (4) does. A second-neighbour hopping −t₂ adds −2t₂ cos 2k to the band and the factor e^{−i(t₂/f) sin 2k} to the states. The overlap of the new state with the old one is the average of this factor over k, which is J₀(t₂/f).

**Proposition 3 (finite chain).** On a chain of sites −L to L, take an integer m and the truncated state v_n = J_{n−m}(z). Some level of the chain lies within

t √[J_{L+1−m}(z)² + J_{L+1+m}(z)²] / ‖v‖  (14)

of E_m, where ‖v‖² = Σ|v_n|².

Proof. Inside the chain v obeys the equation of the infinite chain. At n = L the term −tJ_{L+1−m} is missing, and at n = −L the term −tJ_{−L−1−m}. These two numbers, with reversed sign, are the only entries of the vector (H − E_m)v. By (8) its norm is the numerator of (14). Now expand v in the eigenstates of the finite chain, with coefficients c_j and levels λ_j:

‖(H − E_m)v‖² = Σ_j |c_j|²(λ_j − E_m)² ≥ min_j (λ_j − E_m)² ‖v‖².

Taking the root gives (14). ∎

By (11) the bound is minute for a state whose distance from both ends, counted in sites, is large and well above z. For the rung of an end site it is no longer minute: when z ≪ 1 it is about tJ₁(z) ≈ t²/f, which is still small compared with f. The levels near an end do depart from the ladder.

**Proposition 4 (absorption from a localized hole).** Assume that the hole is fixed on one site, that light creates the electron on that same site, and that the electron and hole do not attract each other. Measure the photon energy from the transition energy of an isolated site. The absorption then consists of lines at m f with relative weights J_m(z)², and

Σ_m J_m² = 1, Σ_m (m f)² J_m² = 2t².  (15)

Proof. Let the valence electron start on site j, where the field raises its energy by f j. A transition to ladder state p costs (p − j)f relative to the isolated site. To first order in the light field, its rate is proportional to |ψ_p(j)|² = J_{j−p}² = J_{p−j}². Only m = p − j enters, so all sites give the same spectrum. The first sum is the normalization of ψ₀. The second is f² times the variance in Proposition 1, f²z²/2 = 2t². ∎

Without the field, the same assumptions give a continuous spectrum from −2t to 2t, with k uniformly distributed and energy −2t cos k. Its second moment is (1/2π)∫4t² cos² k dk = 2t², equal to (15). The field redistributes absorption but changes neither its total nor its mean square energy about the centre. For z ≪ 1 the central line carries the weight 1 − z²/2. It lies 2t above the zero-field edge, so most of the absorption near that edge has moved to higher photon energy. These are lines of a one-dimensional chain. In a layered superlattice the carriers also move freely in the plane, so each line becomes a step of height J_m² that starts at m f. The loss of absorption between the zero-field edge and the centre survives in that form, and it is the change an electroabsorption modulator can use at a fixed photon energy, within the limits of Remark 2.

**Worked example**

Take a model superlattice with d = 8 nm, t = 15 meV and ε₀ = 0. The bandwidth is 4t = 60 meV. For F = 2 MV/m,

f/e = (2 × 10⁶ V/m)(8 × 10⁻⁹ m) = 0.016 V, so f = 16 meV,

z = 2 × 15/16 = 1.875.

The levels nearest the centre are −32, −16, 0, 16 and 32 meV. The rms width is 1.875/√2 = 1.326 sites, or 10.6 nm, and the Bloch period is h/f = 0.2585 ps.

The m = 0 state has amplitude 0.296 on its own site and ±0.582 on the two neighbours, so the electron is more likely to be found on either neighbour than at the centre of its own state. Equation (9) with q = 0 requires J₁ = −J_{−1}, as these amplitudes show. The check with q = 1 reads

J₂ + J₀ = 0.32405 + 0.29635 = 0.62040,

(2/z)J₁ = 0.58163/0.9375 = 0.62041,

equal within rounding. At this field the signs alternate from site to site on the side of lower potential energy. There the electron has positive band energy, and towards the turning point it approaches k = π, where neighbouring amplitudes have opposite signs. For larger z the alternation holds only in the outer part of the state; at z = 7.5 it starts at n = −4.

Three fields show how the states contract and the absorption changes. Weights for −m equal those for m.

F = 0.5 MV/m: f = 4 meV, z = 7.5, rms width 42.4 nm; weights for m = 0, 1, 2, 3 are 0.071, 0.018, 0.053, 0.067. The lines with |m| ≤ 3 hold only 35% of the total; the strongest are m = ±6, with weight 0.125 each, towards the zero-field band edges.

F = 2 MV/m: f = 16 meV, z = 1.875, rms width 10.6 nm; weights 0.088, 0.338, 0.105, 0.012.

F = 8 MV/m: f = 64 meV, z = 0.469, rms width 2.65 nm; weights 0.895, 0.052, 0.001, 0.000.

At the middle field the strongest lines are those at ±16 meV, and the central line is weak. The gathering of weight at the centre is thus a strong-field result. At 8 MV/m the central line holds 89% of the absorption, close to 1 − z²/2 = 0.890. It lies 30 meV above the zero-field edge at −30 meV. A line of weight 0.052 remains at −64 meV, below that edge, where the field-free model does not absorb at all. The second moment is 450 meV² at each field, which is 2t² = 2 × 15² meV².

The numerical output also tests the theorem by diagonalizing a chain of 121 sites. For |m| ≤ 30 there is one level at each rung and none between, with errors of at most about 10⁻¹² meV. The amplitudes agree with (4) to better than 10⁻¹⁴.

The lowest level of that chain lies 10.7 meV below its rung at F = 2 MV/m. The end site has a neighbour only on the side of higher energy, and hopping to it pushes the level down. The last two sites alone give a lowest energy, relative to the end site, of

f/2 − √(f²/4 + t²) = 8 − √(64 + 225) = −9 meV.

By the variational principle the full chain must lie at or below this value, as it does.

For a chain of only 11 sites and m = 2, L + 1 − m = 4. The bound (14) is dominated by tJ₄ = 15 × 0.02693 = 0.404 meV. The actual level error is 0.04 meV, a tenth of the bound.

Adding t₂ = 6 meV leaves the inner ladder unchanged within 10⁻¹² meV. The overlap with the Bessel state falls to 0.965. This agrees with Remark 1: for a = t₂/f = 0.375, the series (10) gives J₀(a) ≈ 1 − a²/4 + a⁴/64 = 0.965.

A packet with amplitudes proportional to e^{−n²/8 + 0.7in} returns with probability 1 after a full period, within 10⁻⁸. At half a period the return probability is 0.0000 to four decimals. By (13) its distribution in k, close to a Gaussian e^{−2(k−0.7)²} in amplitude, has then moved by π. The overlap of the moduli with their shifted copy is about 2e^{−π²} of its unshifted value, counting both directions around the period. Its square, which limits the return probability, is of order 10⁻⁸.

**Remark 2 (conditions of use).** The theorem concerns one isolated band. A real superlattice has others, and the field couples them with matrix elements whose natural scale is eFd. Neglecting them requires, as a rough condition, that f be small compared with the gap to the next band. The example specifies no such gap, so it cannot establish that 8 MV/m is admissible in a given structure. A Kronig–Penney estimate for GaAs/Al₀.₃Ga₀.₇As (barrier height 243 meV, masses 0.067 and 0.092) with an 8 nm period and a first miniband about 60 meV wide needs a barrier of about 0.9 nm. It gives a gap of about 55 meV, less than f = 64 meV, so in that structure the 8 MV/m case lies outside the one-band regime. The band centre there lies about 24 meV above the edge rather than 30 meV. The heavy-hole miniband is narrow, about 8 meV, but the light-hole one is about 50 meV wide, so a fixed hole describes only the former. Nor is a small ratio of f to the gap always sufficient: where a rung of one band's ladder nearly coincides with a rung of another's, even a weak coupling between the two states can mix them strongly. Scattering gives each level a width of order ħ/τ_s for a lifetime τ_s. Separate lines require this width to be smaller than f, so that τ_s must exceed roughly ħ/f. Electron-hole attraction adds a site-dependent potential to (1), which breaks the shift relation HS = S(H + f). Equal spacing of the absorption lines is then no longer guaranteed, nor are the weights J_m². An attraction of 10 meV on the hole's site at f = 16 meV puts the four strongest lines at −33.5, −19.6, −0.9 and 13.1 meV, with weights 0.21, 0.37, 0.08 and 0.25.

Computed results

```
site spacing d = 8.0 nm
hopping t = 15.0 meV, band width 4t = 60.0 meV
long chain: 121 sites
--- field F = 0.5 MV/m
level spacing f = eFd = 4.000 meV, z = 2t/f = 7.50000
largest ladder error, |m|<=30: 2.8e-14 meV
largest amplitude error: 3.6e-15
rms width: 5.3033 sites = 42.43 nm
Bloch period h/f = 1.0339 ps
line weights m=0,1,2,3: 0.0709, 0.0183, 0.0530, 0.0666
second moment of lines: 450.000 meV^2
--- field F = 2.0 MV/m
level spacing f = eFd = 16.000 meV, z = 2t/f = 1.87500
largest ladder error, |m|<=30: 2.3e-13 meV
largest amplitude error: 4.8e-15
rms width: 1.3258 sites = 10.61 nm
Bloch period h/f = 0.2585 ps
line weights m=0,1,2,3: 0.0878, 0.3383, 0.1050, 0.0120
second moment of lines: 450.000 meV^2
--- field F = 8.0 MV/m
level spacing f = eFd = 64.000 meV, z = 2t/f = 0.46875
largest ladder error, |m|<=30: 1.0e-12 meV
largest amplitude error: 3.7e-15
rms width: 0.3315 sites = 2.65 nm
Bloch period h/f = 0.0646 ps
line weights m=0,1,2,3: 0.8946, 0.0520, 0.0007, 0.0000
second moment of lines: 450.000 meV^2
--- details at F = 2.0 MV/m
levels m=-2..2: -32.000, -16.000, 0.000, 16.000, 32.000 meV
amplitude of state m=0 on site -4: +0.02693
amplitude of state m=0 on site -3: -0.10968
amplitude of state m=0 on site -2: +0.32405
amplitude of state m=0 on site -1: -0.58163
amplitude of state m=0 on site +0: +0.29635
amplitude of state m=0 on site +1: +0.58163
amplitude of state m=0 on site +2: +0.32405
amplitude of state m=0 on site +3: +0.10968
amplitude of state m=0 on site +4: +0.02693
lowest level of long chain minus rung: -10.748 meV
11-site chain, m=2: level error 0.0405 meV
residual bound on that error: 0.4040 meV
second-neighbour hopping t2 = 6.0 meV: ladder error 4.0e-13 meV
overlap of its m=0 state with the Bessel state: 0.9652
packet return probability at half period: 0.0000
packet return probability at full period: 1.00000000
zero-field lowest level, long chain: -29.990 meV
zero-field edge of infinite chain, -2t: -30.000 meV
```
